\section*{Trap filling when trapped charge raises the capture barrier, part 2}

A capacitor consists of a metal gate, an SiO$_2$ layer and n-type silicon. At the Si/SiO$_2$ interface there are $N$ equivalent acceptor traps per unit area, neutral when empty and carrying charge $-q$ when filled, with $q>0$. All are empty when a pulse of constant gate bias begins. We ask how the filled density $n$ grows with the pulse duration $t$, and where its logarithmic growth ends.

Let $\psi$ be the upward band bending at the interface, in volts, with initial value $\psi_0$, and $V$ the gate bias measured from flat bands with empty traps. With oxide capacitance $C_{\rm ox}$ and silicon charge $Q_d$, both per area, charge balance is
\begin{equation}
C_{\rm ox}(V+\psi)+Q_d(\psi)=qn .
\label{balance}
\end{equation}
Holding $C_s=dQ_d/d\psi$ at its initial value gives the linear barrier $q\psi=q\psi_0+\beta n$, with $\beta=q^2/C$ and $C=C_{\rm ox}+C_s$. A filled density $n_0=k_BT/\beta$ raises it by $k_BT$.

The silicon has donor density $N_D$ and permittivity $\varepsilon_s$; $z$ is the depth into it. The surface electron density is $n_s=N_De^{-q\psi/k_BT}$. With capture cross-section $\sigma$ and rms thermal speed $v$, the capture rate per empty trap is $\sigma vn_s$, initially $k_0$. Without emission, the mean-field rate equation is
\begin{equation}
\frac{dn}{dt}=k_0(N-n)e^{-n/n_0},\qquad n(0)=0 .
\label{kinetics}
\end{equation}
For $n\ll N$ it gives the simple law
\begin{equation}
n(t)=n_0\ln\left(1+\frac{t}{\tau}\right),\qquad \tau=\frac{n_0}{Nk_0}.
\label{log}
\end{equation}
Keeping the factor $N-n$ (exhaustion), with $x=n/n_0$ and $a=N/n_0$,
\begin{equation}
k_0t=\int_0^n\frac{e^{n'/n_0}}{N-n'}\,dn' .
\label{integral}
\end{equation}
\begin{equation}
k_0t=e^a\int_{a-x}^{a}\frac{e^{-u}}{u}\,du
=e^a\left[E_1(a-x)-E_1(a)\right],
\label{exact}
\end{equation}
where $E_1(y)=\int_y^\infty e^{-u}u^{-1}du$.

The example has a 50 nm oxide, $N_D=10^{14}$ cm$^{-3}$, 200 K, $k_BT=0.01723$ eV, $\psi_0=0.10$ V, $C_{\rm ox}=69.06$ nF/cm$^2$, $C_s=9.98$ nF/cm$^2$, $N=3\times10^{11}$ cm$^{-2}$, $\sigma=10^{-15}$ cm$^2$, $v=1.876\times10^7$ cm/s, $k_0=5.67\times10^3$ s$^{-1}$, $n_0=8.50\times10^9$ cm$^{-2}$, $a=35.3$ and $\tau=5.0$ µs. Its $\beta$ is 20.3 meV per $10^{10}$ cm$^{-2}$.

Q: I cannot read a logarithm off (\ref{exact}). How far is the simple law from it?

A: One can bound the difference without any expansion. In (\ref{integral}) $n'$ runs from 0 to $n$, so $N-n\le N-n'\le N$. Replacing the denominator by $N$ makes the integral smaller or leaves it equal, and replacing it by $N-n$ makes it larger or leaves it equal:
\begin{equation}
\frac{n_0(e^x-1)}{N}\le k_0t\le\frac{n_0(e^x-1)}{N-n}.
\end{equation}
Multiply by $N/n_0$ and use $Nk_0/n_0=1/\tau$. The left inequality says $e^x\le1+t/\tau$, and the right one says $e^x\ge1+(1-n/N)t/\tau$. Hence
\begin{equation}
n_0\ln\left[1+\left(1-\frac nN\right)\frac t\tau\right]\le n\le
n_0\ln\left(1+\frac t\tau\right).
\label{bounds}
\end{equation}
The simple law is an upper bound. To see how far above $n$ it can lie, note that $1+t/\tau\le[1+(1-n/N)t/\tau]/(1-n/N)$, so the two bounds differ by at most
\begin{equation}
n_0\ln\frac{1}{1-n/N}.
\label{excess}
\end{equation}
Exhaustion thus costs less than one $n_0$ until 63\% of the traps are full. The numbers for the example, in units of $10^{10}$ cm$^{-2}$, are:

\begin{center}
\begin{tabular}{rcc}
pulse & simple law & with exhaustion\\
0.01 ms & 0.934 & 0.924\\
0.1 ms & 2.59 & 2.54\\
1 ms & 4.51 & 4.40\\
10 ms & 6.46 & 6.29\\
100 ms & 8.42 & 8.18
\end{tabular}
\end{center}

Direct numerical integration of the rate equation agrees with (\ref{exact}) to one part in $10^5$ at these five durations. At 100 ms, 27.3\% of the traps are filled. The simple law is too high by $2.4\times10^9$ cm$^{-2}$, or 2.9\% of the value with exhaustion, and the bound (\ref{excess}) is $2.7\times10^9$ cm$^{-2}$.

Q: How much of this slowness is really due to the barrier rise?

A: Set $\beta=0$ and keep $k_0$ fixed. Then $dn/dt=k_0(N-n)$, with solution $n=N(1-e^{-k_0t})$. It reaches the same 27.3\% at
\begin{equation}
t=\frac{1}{k_0}\ln\frac{1}{1-0.2727}=\frac{0.318}{5.67\times10^3\ {\rm s^{-1}}}
=56\ \text{µs}.
\end{equation}
With the barrier rise it takes 100 ms, about 1800 times as long.

Q: If I fit a slope to data, do I get $n_0$?

A: Nearly, and the leading correction can be found. From (\ref{integral}), $k_0\,dt/dx=e^x/(a-x)$. With $y=a-x$,
\begin{equation}
\frac{dx}{d\ln t}=t\frac{dx}{dt}=k_0t\,y\,e^{-x}
=y\,e^{y}\left[E_1(y)-E_1(a)\right],
\end{equation}
where the last step uses (\ref{exact}) and $e^{a-x}=e^y$. Two integrations by parts give
\begin{equation}
E_1(y)=\frac{e^{-y}}{y}-\frac{e^{-y}}{y^2}+2\int_y^\infty\frac{e^{-u}}{u^3}\,du .
\end{equation}
The last term is positive and less than $2e^{-y}/y^3$. The term in $E_1(a)$ is also small, because $E_1(a)<e^{-a}/a$ makes its contribution less than $(y/a)e^{-x}$, which is below $e^{-x}$. So when $y\gg1$ and $e^{-x}\ll1/y$,
\begin{equation}
\frac{dn}{d\ln t}\approx n_0\left(1-\frac{1}{a-x}\right).
\label{slope}
\end{equation}
At 10 ms, $x=6.29/0.850=7.40$ and $a-x=27.9$, so the factor is 0.964. Numerical integration of the rate equation gives 0.966.

Now treat the 1 ms and 100 ms values as data. The gain is $(8.18-4.40)\times10^{10}=3.78\times10^{10}$ cm$^{-2}$ in two decades. If it is read as $2n_0\ln10$, then
\begin{equation}
\beta\approx\frac{2k_BT\ln10}{3.78\times10^{10}\ {\rm cm^{-2}}}
=2.10\times10^{-12}\ {\rm eV\,cm^2},
\end{equation}
or 21.0 meV per $10^{10}$ cm$^{-2}$, which is 3.6\% above the true 20.3. Multiplying by the factor 0.964 gives 20.2 meV, which removes nearly all of the discrepancy, but this requires knowing $N$.

Q: Emission was left out. A trap that captures must also emit.

A: Detailed balance fixes the rate. Let the level lie $E_t$ below the local conduction-band edge, with degeneracy factor 1. In equilibrium the occupation $f$ obeys $(1-f)/f=e^{(E_T-E_F)/k_BT}$, where $E_T$ is the trap energy and $E_F$ the Fermi energy. The surface density is $n_s=N_ce^{-(E_c-E_F)/k_BT}$, with $N_c$ the effective density of states and $E_c$ the surface band edge. Setting capture $\sigma vn_s(1-f)$ equal to emission $ef$ gives
\begin{equation}
e=\sigma vn_s\frac{1-f}{f}=\sigma vN_ce^{-E_t/k_BT}.
\end{equation}
The Fermi energy has cancelled. Since $E_t$ is measured from the local edge, $e$ does not depend on the bending, while capture keeps slowing down. Filling therefore stops at the density $n_f$ that satisfies
\begin{equation}
k_0(N-n_f)e^{-n_f/n_0}=e\,n_f .
\label{stop}
\end{equation}
For $E_t=0.55$ eV and 200 K, $e=3.87\times10^{-3}$ s$^{-1}$, and (\ref{stop}) gives $n_f=1.24\times10^{11}$ cm$^{-2}$, or 41\% of the traps. This uses the linear barrier; the full charge balance lowers it to $1.19\times10^{11}$ cm$^{-2}$, or 40\%. In this example emission, not exhaustion, ends the logarithm.

Q: The emission time is $1/e$, about 260 s. Is the logarithm good until then?

A: No, it ends sooner. Put $n=n_f+\delta$ with small $\delta$ and let $x_f=n_f/n_0=14.5$. The derivative of $k_0(N-n)e^{-n/n_0}-en$ with respect to $n$ at $n_f$ is $-k_0e^{-x_f}(1+a-x_f)-e$. By (\ref{stop}), $k_0e^{-x_f}=ex_f/(a-x_f)$, so $\delta$ decays at the rate
\begin{equation}
e\left[1+\frac{x_f}{a-x_f}+x_f\right]=e\left[\frac{a}{a-x_f}+x_f\right]
\approx3.87\times10^{-3}\times16.2=0.063\ {\rm s^{-1}}.
\end{equation}
This is a time of 16 s. The law without emission would reach $n_f$ at 17 s, so the two estimates agree on where the curve must bend over. The logarithmic window runs from well above 5 µs to well below 17 s. At 100 ms emission lowers the filling by only 0.02\%.

Q: How would I measure $n$ with such slow emission?

A: The slowness helps. After the pulse, return to a fixed depletion capacitance by adjusting the gate bias. The same capacitance means the same $\psi$ and $Q_d$, so charge balance requires $C_{\rm ox}\Delta V=qn$. The 100 ms filling gives
\begin{equation}
\Delta V=\frac{1.602\times10^{-19}\times8.18\times10^{10}}{69.06\times10^{-9}}
=0.19\ {\rm V}.
\end{equation}
At 200 K the charge stays for minutes if further capture is suppressed by depletion. To reset the traps, warm the sample with the bands bent up so far that the equilibrium Fermi level at the interface lies several $k_BT$ below the trap level. At 300 K a bending of 0.4 V is enough, while at 0.2 V most of the traps would stay filled. At 300 K the emission rate is 363 s$^{-1}$, a time of 2.8 ms.

Q: You held $C_s$ fixed although the barrier rises by 0.17 eV in 100 ms.

A: Once $\psi$ is several $k_BT/q$, $Q_d$ grows as the square root of $\psi-k_BT/q$, so $C_s$ falls as the bending grows. The barrier then climbs faster than linearly. Integrating the kinetics with the full charge balance lowers the 100 ms filling by 2.8\%. It also raises the $\beta$ read from the 1 ms and 100 ms pulses by a further 4\%, which the correction for exhaustion does not remove. The effect is limited because, even if $C_s$ vanished, $\beta$ would rise only by $C_s/C_{\rm ox}=14\%$.

Q: And the mean field? Trapped electrons are points, not a uniform sheet.

A: At 100 ms their mean spacing, $n^{-1/2}$, is 35 nm, comparable with the oxide thickness, so the question is fair. I sized it by a stochastic simulation of 900 traps at random sites in a periodic square of side 548 nm, on a grid of 2.1 nm, averaged over 80 runs. The repulsion is screened by the gate and by the edge of the depletion layer, with its uniform part equal to $q^2/C$. With a uniform potential the simulation reproduces the rate equation within 0.4\% at 1, 10 and 100 ms. With point charges the 100 ms filling is about 3\% above the result with exhaustion. The gain stays near $1.9\times10^{10}$ cm$^{-2}$ in each of the last two decades, so the logarithm survives.

The sign is plausible. The average of $e^{-U/k_BT}$ over unequal barriers $U$ is never below its value at the average barrier, so unequal barriers speed up capture at a given average. At 100 ms this gain is worth about $0.4\,k_BT$ of barrier. It is partly cancelled because the average barrier of the traps still empty lies about $0.1\,k_BT$ above $\beta n$, which leaves an excess of about $0.3\,n_0$.

Q: Could electrons tunnel through the barrier instead of climbing it?

A: For a depleted layer of width $W$ the barrier is $q\psi(1-z/W)^2$, with $W=\sqrt{2\varepsilon_s\psi/(qN_D)}$. For an electron of mass $m$ at the bulk band edge, the tunnelling exponent is
\begin{equation}
\frac{2}{\hbar}\int_0^W\sqrt{2mq\psi}\left(1-\frac zW\right)dz
=\frac{W\sqrt{2mq\psi}}{\hbar}=\frac{q\psi}{E_{00}},\quad
E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N_D}{m\varepsilon_s}} .
\end{equation}
The thermal exponent is $q\psi/k_BT$. With the light transverse mass of silicon, $E_{00}/k_BT=0.007$, so this direct tunnelling is negligible. The estimate does not cover thermally excited electrons that tunnel through the thin top of the barrier, which the model leaves out.

Q: How close is all this to a real capacitor?

A: The oxide thickness and doping are roughly those of a thick gate oxide on lightly doped silicon. A density of $3\times10^{11}$ cm$^{-2}$ in one level is high for a well-annealed interface and suits an unannealed or damaged one better. The oxide field at 100 ms is 0.03 MV/cm, far below breakdown at roughly 10 MV/cm. The assumption that real interfaces break most plainly is that of one level with one cross-section, since their states are spread in energy and in $\sigma$. While no class of traps is near exhaustion and emission is negligible, a spread in $\sigma$ merely replaces $Nk_0$ by its sum over classes. A tenfold larger sum then shifts $n$ by $n_0\ln10=2.0\times10^{10}$ cm$^{-2}$ and leaves the slope alone. A wide spread breaks this condition early. If the traps of the example are divided equally among cross-sections of $10^{-16}$, $10^{-15}$ and $10^{-14}$ cm$^2$, the fastest class is 73\% full at 100 ms, and the mean slope from 1 to 100 ms falls to $0.89\,n_0\ln10$ per decade. Background states fast enough to stay in equilibrium with the surface electrons also add to $C$. At $10^{10}$ cm$^{-2}$eV$^{-1}$ they add 2\%, and the slope of $n$ rises in the same proportion, while the slope of the total interface charge, background included, hardly changes. Background states with the same cross-section as the traps that start empty do not act this way; they lower the slope of $n$ by a little under 1\%. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
Filling temperature 200 K, kT = 0.01723 eV
Oxide thickness 50 nm, donors 1.0e+14 cm^-3
Relative permittivities: Si 11.7, SiO2 3.9
Trap density N = 3.00e+11 cm^-2, depth 0.55 eV
Cross-section 1.0e-15 cm^2, rms speed 1.876e+07 cm/s
Initial barrier 0.10 eV, gate bias from flat band -0.1240 V
Oxide capacitance 69.06 nF/cm^2
Initial depletion capacitance 9.98 nF/cm^2
Initial surface electron density 3.021e+11 cm^-3
Initial capture rate per trap k0 = 5.668e+03 s^-1
beta = 20.27 meV per 1e10 cm^-2
n0 = 8.503e+09 cm^-2, a = N/n0 = 35.28
tau = 5.001 us
Ideal slope n0 ln10 = 1.958e+10 cm^-2 per decade
t = 0.01 ms: log law 9.340e+09, exact 9.236e+09 cm^-2
t = 0.1 ms: log law 2.589e+10, exact 2.538e+10 cm^-2
t = 1 ms: log law 4.509e+10, exact 4.401e+10 cm^-2
t = 10 ms: log law 6.463e+10, exact 6.292e+10 cm^-2
t = 100 ms: log law 8.421e+10, exact 8.181e+10 cm^-2
Filled fraction at 100 ms (exact) 0.2727
Log-law excess at 100 ms 2.39e+09 cm^-2
Bound on that excess 2.71e+09 cm^-2
Barrier rise at 100 ms (linear) 0.1658 eV
Slope/n0 at 10 ms: integrated 0.9660, formula 0.9641
beta from 1 and 100 ms pulses 21.00 meV per 1e10 cm^-2
Same filling without barrier rise takes 56.2 us
Emission rate at 200 K 3.874e-03 s^-1
Emission rate at 300 K 3.632e+02 s^-1
Final filling set by emission 1.237e+11 cm^-2
Final filled fraction 0.4124
Exact law without emission reaches it at 16.96 s
Neglected effects, change of filling at 100 ms:
  emission -0.018 %
  varying depletion capacitance -2.77 %
  discrete charge 3.4 %
Simulated 1 ms: uniform 4.397e+10, discrete 4.566e+10 cm^-2
Simulated 10 ms: uniform 6.314e+10, discrete 6.513e+10 cm^-2
Simulated 100 ms: uniform 8.200e+10, discrete 8.459e+10 cm^-2
Discrete gain, 1 to 10 ms 1.95e+10 cm^-2
Discrete gain, 10 to 100 ms 1.95e+10 cm^-2
Simulation: 900 traps, side 548 nm, grid 2.14 nm
Initial capture flux / supply flux 1.76e-03 (mobility 2000 cm2/Vs)
Tunnelling energy / kT 7.23e-03
Surface density / band density 2.02e-08
Oxide field at 100 ms 0.0295 MV/cm
Background states 1e+10 cm^-2 eV^-1 add 2.03 % to capacitance
\end{verbatim}
